# Why Ionic Layers Weaken Work-Function Dependence in Light-Emitting Electrochemical Cells: a program that tests the result

```python
# RESULT UNDER TEST: in a light-emitting electrochemical cell the ionic layers,
# helped by ion-compensated carriers, take up each electrode's own barrier once
# V > V_on = Eg - 2 kT ln(N L / (C |phi_n - phi_p|)). The contact then injects
# through a triangle of height Delta and width d, with tunnelling exponent
# G = (4/3) d sqrt(2 m Delta), instead of the thermal factor exp(-phi/kT).
# Symbols: phi_n, phi_p = electron and hole barriers; delta_n, delta_p = steps
# left after the layer drops; d = ion approach distance; C = layer capacitance;
# N = site density; L = film thickness; n0 = ion density of each sign.
# Internal units: eV, V, nm, elementary charge. Currents in A/cm2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

temperature = 300.0
kT = const.k * temperature / const.e
gap, affinity, anode_work = 2.4, 2.9, 4.8
cathode_works = [3.3, 3.8, 4.3]
film, layer = 100.0, 1.0
site_density, ion_density, ion_max = 1.0, 0.2, 1.0
eps_rel = 3.5
eps = eps_rel * const.epsilon_0 / const.e * 1e-9
capacitance = eps / layer
k_unit = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
coulomb = 1 / (4 * np.pi * eps)
richardson = 4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3 * 1e-4
phi_p = affinity + gap - anode_work
barriers = [w - affinity for w in cathode_works]
phi_low, phi_high = barriers[0], barriers[-1]
v_work, v_low = 2.2, 1.6
to_uC = const.e * 1e6 / 1e-14


def compact_step(phi_n, voltage, hole_share=0.5):
    """Electron step delta_n from the compact charge balance."""
    half = (gap - voltage) / 2

    def balance(s):
        holes = site_density * expit(-(half - s) / kT)
        electrons = site_density * expit(-(half + s) / kT)
        stored = film * (hole_share * holes - (1 - hole_share) * electrons)
        return capacitance * (phi_n - phi_p - 2 * s) - stored

    return half + brentq(balance, -1.5, 1.5, xtol=1e-12)


def solve_film(phi_n, voltage, sites=site_density):
    """Poisson equation with finite-size ions, electrons and holes."""
    total = voltage - (gap - phi_n - phi_p)
    arm = np.concatenate(([0.0], np.geomspace(0.01, film / 2, 160)))
    left = layer + arm
    right = layer + film - arm[::-1][1:]
    x = np.concatenate((np.linspace(0, layer, 6)[:-1], left, right,
                        np.linspace(layer + film, 2 * layer + film, 6)[1:]))
    h = np.diff(x)
    centre = (x[1:] + x[:-1]) / 2
    middle = layer + film / 2

    def weights(mask):
        cells = h * mask / 2
        return np.concatenate(([0], cells)) + np.concatenate((cells, [0]))

    w_n = weights((centre > layer) & (centre < middle))
    w_p = weights((centre > middle) & (centre < layer + film))
    w_ion = w_n + w_p
    gamma = 2 * ion_density / ion_max

    def ionic(psi, ref):
        u = (psi - ref) / kT
        den = 1 + gamma * (np.cosh(u) - 1)
        return u, den, 2 * ion_density * np.sinh(u) / den

    def energy(psi, ref):
        den = ionic(psi, ref)[1]
        value = eps / 2 * np.sum(np.diff(psi)**2 / h)
        value += kT * ion_max * np.sum(w_ion * np.log(den))
        value += sites * kT * np.sum(w_n * np.logaddexp(0, (psi - phi_n) / kT))
        arg = (total - psi - phi_p) / kT
        return value + sites * kT * np.sum(w_p * np.logaddexp(0, arg))

    def potential(ref):
        psi = np.interp(x, [0, layer, layer + film, x[-1]],
                        [0, ref, ref, total])
        for _ in range(300):
            u, den, ion = ionic(psi, ref)
            occ_n = expit((psi - phi_n) / kT)
            occ_p = expit((total - psi - phi_p) / kT)
            flux = eps * np.diff(psi) / h
            grad = (flux[:-1] - flux[1:]
                    + (w_ion * ion + sites * (w_n * occ_n - w_p * occ_p))[1:-1])
            curve = w_ion * 2 * ion_density / kT * (
                np.cosh(u) * (1 - gamma) + gamma) / den**2
            curve = curve + sites / kT * (w_n * occ_n * (1 - occ_n)
                                          + w_p * occ_p * (1 - occ_p))
            band = np.zeros((3, len(x) - 2))
            band[0, 1:] = -eps / h[1:-1]
            band[1] = eps / h[:-1] + eps / h[1:] + curve[1:-1]
            band[2, :-1] = -eps / h[1:-1]
            step = np.zeros_like(psi)
            step[1:-1] = solve_banded((1, 1), band, -grad)
            size = np.max(np.abs(step))
            scale = 1.0
            if size > 1e-4:
                start = energy(psi, ref)
                slope = grad @ step[1:-1]
                while (energy(psi + scale * step, ref)
                       > start + 1e-4 * scale * slope and scale > 1e-8):
                    scale /= 2
            psi = psi + scale * step
            if size < 1e-10:
                return psi
        raise RuntimeError("Poisson iteration did not converge")

    def net_ions(ref):
        return -np.sum(w_ion * ionic(potential(ref), ref)[2])

    ref = brentq(net_ions, 0.0, total, xtol=1e-10)
    psi = potential(ref)
    near_c = np.interp(layer + film / 4, x, psi)
    near_a = np.interp(layer + 3 * film / 4, x, psi)
    plane = np.interp(layer, x, psi)
    return {"delta_n": phi_n - near_c, "junction": near_a - near_c,
            "plane": plane, "diffuse": near_c - plane}


def exponent(drop, width=layer, mass=1.0):
    return 4 / 3 * width * k_unit * np.sqrt(mass * drop)


def exponent_quad(drop):
    return 2 * quad(lambda t: k_unit * np.sqrt(drop * (1 - t / layer)),
                    0, layer)[0]


def capacity(phi, delta, width=layer, mass=1.0):
    """One-way contact current from an integral over carrier energy."""
    energy = np.linspace(delta, phi + 20 * kT, 40001)
    slope = (phi - delta) / width
    height = np.maximum(phi - energy, 0)
    g = 4 / 3 * k_unit * np.sqrt(mass) * height**1.5 / slope
    supply = np.logaddexp(0, -energy / kT)
    return richardson * temperature**2 * trapezoid(np.exp(-g) * supply,
                                                   energy / kT)


def capacity_closed(phi, delta):
    drop = phi - delta
    factor = 1 - 2 * layer * kT * k_unit / np.sqrt(drop)
    return (richardson * temperature**2
            * np.exp(-delta / kT - exponent(drop)) / factor)


def ion_free(phi):
    """Uniform field across the film, with Schottky lowering."""
    total = v_work - (gap - phi - phi_p)
    lowering = np.sqrt(coulomb * total / film)
    return (capacity(phi, phi - total, width=film) * np.exp(lowering / kT),
            total / film, lowering)


def exact_transmission(drop, delta):
    """Schroedinger transmission one kT above the interior band edge."""
    k_in = k_unit * np.sqrt(5.0 + delta + kT)
    k_out = k_unit * np.sqrt(kT)

    def rhs(t, y):
        return [y[1], k_unit**2 * (drop * (1 - t / layer) - kT) * y[0]]

    sol = solve_ivp(rhs, (layer, 0), np.array([1, 1j * k_out], complex),
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incoming = (psi + dpsi / (1j * k_in)) / 2
    return k_out / (k_in * abs(incoming)**2)


def lattice_potential(px, py, z, density):
    """Square lattice of ions at depth d with images in the electrode."""
    a = 1 / np.sqrt(density)
    grid = np.arange(-125, 126) * a
    r2 = (grid[:, None] - px)**2 + (grid[None, :] - py)**2
    radius = 120 * a
    r2 = r2[r2 < radius**2]
    near, far = (z - layer)**2, (z + layer)**2
    total = np.sum(1 / np.sqrt(r2 + near) - 1 / np.sqrt(r2 + far))
    tail = 2 * np.pi * density * (np.sqrt(radius**2 + far)
                                  - np.sqrt(radius**2 + near))
    return coulomb * (total + tail)


# Onset voltage, and the division of voltage against the full Poisson solution
mismatch = abs(phi_high - phi_p)
v_on = gap - 2 * kT * np.log(site_density * film / (capacitance * mismatch))
scan = []
for voltage in [0.9, v_low, v_on, v_work]:
    simple = compact_step(phi_high, voltage)
    full = solve_film(phi_high, voltage)
    # half a kT allows for the diffuse layers left out of the compact balance
    assert abs(simple - full["delta_n"]) < 0.5 * kT
    scan.append((voltage, simple, full["delta_n"]))
assert abs(scan[0][2] - (phi_high - (0.9 - (gap - phi_high - phi_p)) / 2)) < 0.01
assert abs(scan[2][2] - (gap - v_on) / 2) < kT
undoped = solve_film(phi_high, v_work, sites=0.0)
assert undoped["delta_n"] > scan[3][2] + 0.3

# Electrode sweep at the working voltage
deltas = [compact_step(phi, v_work) for phi in barriers]
fulls = [solve_film(phi, v_work) for phi in barriers]
for value, full in zip(deltas, fulls):
    assert abs(value - full["delta_n"]) < 0.2 * kT
assert max(f["delta_n"] for f in fulls) - min(f["delta_n"] for f in fulls) < 0.2 * kT
delta_high = deltas[-1]
delta_p = gap - v_work - delta_high
n_dope = site_density * expit(-delta_high / kT)
p_dope = site_density * expit(-delta_p / kT)
junction = kT * (n_dope + p_dope) / (2 * ion_density)
assert abs(junction / fulls[-1]["junction"] - 1) < 0.15

# Tunnelling exponent, its sensitivity, and the exact quantum trend
drops = [phi - value for phi, value in zip(barriers, deltas)]
for drop in drops:
    assert abs(exponent(drop) / exponent_quad(drop) - 1) < 1e-6
drop_high = drops[-1]
sensitivity = 2 / 3 * layer * k_unit / np.sqrt(drop_high)
numeric = (exponent_quad(drop_high + 0.01) - exponent_quad(drop_high - 0.01)) / 0.02
assert abs(sensitivity / numeric - 1) < 1e-3


def exponent_above(drop):
    return 4 / 3 * k_unit * layer * (drop - kT)**1.5 / drop


log_wkb = exponent_above(drop_high) - exponent_above(drops[0])
log_exact = np.log(exact_transmission(drops[0], deltas[0])
                   / exact_transmission(drop_high, delta_high))
# slowly varying prefactors are absent from the exponent, hence 20 percent
assert abs(log_exact - log_wkb) < 0.2 * log_wkb

# Contact capacities and the comparison with low voltage and no ions
currents = [capacity(phi, value) for phi, value in zip(barriers, deltas)]
for phi, value, current in zip(barriers, deltas, currents):
    assert abs(capacity_closed(phi, value) / current - 1) < 0.15
ratio = currents[0] / currents[-1]
low = [capacity(phi, compact_step(phi, v_low)) for phi in (phi_low, phi_high)]
ratio_low = low[0] / low[1]
free_low, free_high = ion_free(phi_low), ion_free(phi_high)
ratio_free = free_low[0] / free_high[0]
assert ratio < 1e3 and ratio_low > 1e3 * ratio and ratio_free > 1e12
anode_current = capacity(phi_p, delta_p)
operating = 0.05
reduced = currents[-1] / 1000
assert reduced > operating
loss = -kT * np.log(1 - operating / currents[-1])
loss_reduced = -kT * np.log(1 - operating / reduced)

# Effects left out of the compact model
areal = capacitance * drop_high
cell = 1 / np.sqrt(areal)
points = (np.arange(8) + 0.5) / 8 * cell
mean_half = np.mean([lattice_potential(a, b, layer / 2, areal)
                     for a in points for b in points])
assert abs(mean_half / (drop_high / 2) - 1) < 0.01
hollow = lattice_potential(cell / 2, cell / 2, layer, areal)
depth = np.linspace(1e-4, layer, 20001)


def image_exponent(drop):
    height = drop * (1 - depth / layer) - coulomb / (4 * depth)
    return 2 * trapezoid(k_unit * np.sqrt(np.maximum(height, 0)), depth)


def variant_ratio(width=layer, mass=1.0):
    return (capacity(phi_low, deltas[0], width, mass)
            / capacity(phi_high, delta_high, width, mass))


disorder = 0.1
levels = np.linspace(-8 * disorder, 8 * disorder, 4001)
shape = np.exp(-levels**2 / (2 * disorder**2)) / (disorder * np.sqrt(2 * np.pi))
needed = capacitance * mismatch / film / site_density
step_disorder = brentq(lambda s: trapezoid(
    shape * expit(-(levels + s) / kT), levels) - needed, 0, 1.5)
shares = [compact_step(phi_high, v_work, share) for share in (0.1, 0.9)]
assert drop_high < gap

print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"gap {gap:.1f} eV, electron affinity {affinity:.1f} eV")
print(f"anode work function {anode_work:.1f} eV, hole barrier {phi_p:.2f} eV")
print(f"film {film:.0f} nm, ion approach distance {layer:.1f} nm")
print(f"relative permittivity {eps_rel:.1f}, tunnelling mass 1 electron mass")
print(f"sites {site_density*1e21:.1e}, ions of each sign {ion_density*1e21:.1e} cm^-3")
print(f"ion packing limit {ion_max*1e21:.1e} cm^-3")
print(f"layer capacitance {capacitance*to_uC:.2f} uF/cm2")
print(f"onset voltage for largest barrier {v_on:.3f} V")
print("largest barrier: V (V), delta_n compact (eV), delta_n Poisson (eV)")
for voltage, simple, full in scan:
    print(f"  {voltage:.3f}  {simple:.4f}  {full:.4f}")
print(f"delta_n at {v_work} V with ions but no carriers {undoped['delta_n']:.3f} eV")
print(f"sweep at {v_work} V: work function, barrier, delta_n, drop (eV), G, J (A/cm2)")
for w, phi, value, drop, current in zip(cathode_works, barriers, deltas, drops, currents):
    print(f"  {w:.1f}  {phi:.2f}  {value:.4f}  {drop:.4f}  {exponent(drop):.2f}  {current:.3g}")
print(f"anode: delta_p {delta_p:.4f} eV, drop {phi_p-delta_p:.4f} V, J {anode_current:.3g} A/cm2")
print(f"capacity ratio, lowest to highest barrier, {v_work} V: {ratio:.3g}")
print(f"same ratio at {v_low} V: {ratio_low:.3g}")
print(f"same ratio without ions at {v_work} V: {ratio_free:.3g}")
print(f"sensitivity of exponent {sensitivity:.2f} per eV; thermal 1/kT {1/kT:.1f} per eV")
print("largest barrier, details:")
print(f"  ion-free field {free_high[1]*10:.3f} MV/cm, Schottky lowering {free_high[2]:.3f} eV")
print(f"  ion-free barrier width at Fermi level {phi_high/free_high[1]:.1f} nm")
print(f"  width with ions at interior band edge {layer:.1f} nm = {layer*10:.0f} angstrom")
print(f"  ion-free contact capacity {free_high[0]:.2e} A/cm2")
print(f"  layer field {drop_high/layer*10:.1f} MV/cm, charge {areal*to_uC:.2f} uC/cm2")
print(f"  layer drop / gap {drop_high/gap:.2f}")
print(f"  ions used in layer / ions in film {areal/(ion_density*film):.4f}")
print(f"  electron density {n_dope*1e21:.2e} cm^-3, relative to ions {n_dope/ion_density:.3f}")
print(f"  interior step: formula {junction*1e3:.2f}, Poisson {fulls[-1]['junction']*1e3:.2f} meV")
print(f"  contact voltage loss at {operating*1e3:.0f} mA/cm2: {loss*1e3:.4f} mV")
print(f"  loss with prefactor cut 1000-fold: {loss_reduced*1e3:.1f} mV")
print(f"log transmission ratio: Schroedinger {log_exact:.2f}, exponent {log_wkb:.2f}")
print("size of neglected effects:")
print(f"  diffuse-layer drop {fulls[-1]['diffuse']:.3f} V of {drop_high:.3f} V")
print(f"  image force: G lowest {image_exponent(drops[0]):.2f}, highest {image_exponent(drop_high):.2f}")
print(f"  ion spacing {cell:.2f} nm, drop at centre of a square of four ions {hollow:.3f} V")
print(f"  capacity ratio for mass 2: {variant_ratio(mass=2.0):.3g}")
print(f"  capacity ratio for 2 nm layer: {variant_ratio(width=2.0):.3g}")
print(f"  onset with {disorder:.1f} eV Gaussian disorder {gap-2*step_disorder:.3f} V")
print(f"  delta_n for hole zone 10 % and 90 % of film: {shares[0]:.4f}, {shares[1]:.4f} eV")
print("finished without a failed check")
```

Printed output:

```
temperature 300 K, kT 0.02585 eV
gap 2.4 eV, electron affinity 2.9 eV
anode work function 4.8 eV, hole barrier 0.50 eV
film 100 nm, ion approach distance 1.0 nm
relative permittivity 3.5, tunnelling mass 1 electron mass
sites 1.0e+21, ions of each sign 2.0e+20 cm^-3
ion packing limit 1.0e+21 cm^-3
layer capacitance 3.10 uF/cm2
onset voltage for largest barrier 2.072 V
largest barrier: V (V), delta_n compact (eV), delta_n Poisson (eV)
  0.900  1.1989  1.1988
  1.600  0.6347  0.6320
  2.072  0.1862  0.1841
  2.200  0.1022  0.1032
delta_n at 2.2 V with ions but no carriers 0.550 eV
sweep at 2.2 V: work function, barrier, delta_n, drop (eV), G, J (A/cm2)
  3.3  0.40  0.0998  0.3002  3.74  9.7e+03
  3.8  0.90  0.1010  0.7990  6.11  680
  4.3  1.40  0.1022  1.2978  7.78  112
anode: delta_p 0.0978 eV, drop 0.4022 V, J 5.33e+03 A/cm2
capacity ratio, lowest to highest barrier, 2.2 V: 86.8
same ratio at 1.6 V: 9.15e+06
same ratio without ions at 2.2 V: 1.37e+16
sensitivity of exponent 3.00 per eV; thermal 1/kT 38.7 per eV
largest barrier, details:
  ion-free field 0.170 MV/cm, Schottky lowering 0.084 eV
  ion-free barrier width at Fermi level 82.4 nm
  width with ions at interior band edge 1.0 nm = 10 angstrom
  ion-free contact capacity 1.77e-15 A/cm2
  layer field 13.0 MV/cm, charge 4.02 uC/cm2
  layer drop / gap 0.54
  ions used in layer / ions in film 0.0126
  electron density 1.88e+19 cm^-3, relative to ions 0.094
  interior step: formula 2.66, Poisson 2.53 meV
  contact voltage loss at 50 mA/cm2: 0.0116 mV
  loss with prefactor cut 1000-fold: 15.3 mV
log transmission ratio: Schroedinger 3.85, exponent 4.28
size of neglected effects:
  diffuse-layer drop 0.165 V of 1.298 V
  image force: G lowest 0.00, highest 4.83
  ion spacing 2.00 nm, drop at centre of a square of four ions 0.966 V
  capacity ratio for mass 2: 579
  capacity ratio for 2 nm layer: 9.86e+03
  onset with 0.1 eV Gaussian disorder 1.749 V
  delta_n for hole zone 10 % and 90 % of film: 0.1327, 0.0749 eV
finished without a failed check
```
